# How much does 0.1 nm thickness roughness raise SiO2 leakage?

**Question.** A thin SiO2 film has a barrier of 3.1 eV and a tunnelling mass of 0.42 free-electron masses. Its thickness varies from place to place with a Gaussian spread of 0.1 nm rms. By what factor does the mean leakage exceed that of a smooth film with the same mean thickness, and how does this factor scale?

**Answer.** At low voltage the factor is 1.98, provided the thickness varies slowly enough along the film for each patch to conduct like a flat film. Its logarithm is proportional to barrier height, to mass and to the square of the roughness, and for silicon electrodes at fixed carrier supply it doesn't depend on the mean thickness; metal-like electrodes, or a supply that follows the charge, add a weak dependence. With 1 V across the oxide the factor falls to 1.77. Roughness with a lateral scale of a few nanometres can break the patch picture. In the model below, most of the increase can then disappear. Near zero bias, with silicon on both sides, this happens whichever interface is rough; a rough interface to a metal electrode can keep the increase. At 1 V it happens for a rough entrance, where electrons enter, while a rough exit keeps the increase down to periods of about 2 to 2.5 nm, depending on the silicon band shape assumed, and loses it at shorter ones.

## What is being compared

Let \(t\) be the local oxide thickness, \(t_0\) its mean and \(s\) its standard deviation. Here \(s\) describes the thickness, not the height of one interface: two interfaces that undulate together can be rough while the thickness stays constant. Such a film leaks like a smooth one when the undulation is slow (within 1% at a period of 30 nm), but not in general. In the wave model below, with a sinusoid of 0.1 nm rms on each interface, periods of 8, 4.71 and 3.5 nm give factors of 1.08, 1.02 and 0.96 at low bias, and 1.09, 1.23 and 1.36 at 1 V.

The smooth reference film has thickness \(t_0\) and the same voltage across it. The area is large enough to sample the whole distribution. Current through defects is left out.

The algebra uses atomic units, in which \(\hbar\), the free-electron mass and the elementary charge equal one. A voltage \(V\) then also denotes an energy. For numbers I use eV and nm, with \(\hbar^2/(2m_e)=0.0381\) eV nm².

## Why the current is exponential in thickness

Take a rectangular barrier between \(z=0\) and \(z=t\), with identical silicon electrodes. The barrier top lies \(\phi\) above the electron's energy. In the oxide, of mass \(m\), the wave equation is \(\psi''=2m\phi\,\psi\), so

\[
\psi=Ae^{-\kappa z}+Be^{\kappa z},\qquad \kappa=\sqrt{2m\phi}.
\]

On the left \(\psi=e^{ikz}+re^{-ikz}\), and on the right \(\psi=\tau e^{ik(z-t)}\). Both \(\psi\) and \(\psi'\) divided by the local mass are continuous; the second condition conserves current. With \(v=k/m_{\rm Si}\) and \(g=\kappa/m\), the four conditions are

\[
1+r=A+B,\qquad iv(1-r)=g(-A+B),
\]
\[
Ae^{-\kappa t}+Be^{\kappa t}=\tau,\qquad g(-Ae^{-\kappa t}+Be^{\kappa t})=iv\tau .
\]

Inserting the third into the fourth and collecting terms gives

\[
Be^{\kappa t}=Ae^{-\kappa t}\,\frac{g+iv}{g-iv},
\qquad
\tau=Ae^{-\kappa t}\left(1+\frac{g+iv}{g-iv}\right)=\frac{2g}{g-iv}\,Ae^{-\kappa t}.
\]

Thus \(B\) is smaller than \(A\) by \(e^{-2\kappa t}\) and can be dropped at the entrance of a thick barrier. Multiplying the first condition by \(iv\) and adding the second removes \(r\):

\[
2iv\simeq A(iv-g),\qquad A\simeq-\frac{2iv}{g-iv}.
\]

The electrodes are alike, so the transmission is \(|\tau|^2\):

\[
T(t)=\frac{16\,v^2g^2}{(g^2+v^2)^2}\,e^{-bt},\qquad b=2\kappa=2\sqrt{2m\phi}.
\]

The silicon mass and the electron's velocity enter the prefactor, which contains no \(t\). For one energy and normal incidence they cancel when a rough film is compared with a smooth one. Summing over lateral momentum changes little for silicon electrodes (1.99 instead of the 1.98 found below, for a Fermi energy of 0.1 eV). For metal-like electrodes (free-electron mass, Fermi energy 5 eV) it adds a prefactor close to \(1/t\), and the factor becomes 2.27, 2.16 and 2.06 at mean thicknesses of 1, 1.5 and 3 nm.

For the oxide in question,

\[
\kappa=\sqrt{\frac{0.42\times3.1}{0.0381}}\ \text{nm}^{-1}=5.85\ \text{nm}^{-1},
\qquad b=11.69\ \text{nm}^{-1}.
\]

Removing 0.1 nm of oxide multiplies the current by \(e^{1.169}=3.2\), and adding 0.1 nm divides it by the same number. The gain on thin places exceeds the loss on thick ones, so the average rises.

## Averaging over the Gaussian

Write \(t=t_0+su\), where \(u\) has zero mean and unit variance. The ratio of mean leakage to smooth-film leakage is

\[
R=\int_{-\infty}^{\infty}\frac{du}{\sqrt{2\pi}}\,e^{-u^2/2}\,e^{-bsu}.
\]

Completing the square,

\[
-\frac{u^2}{2}-bsu=-\frac{(u+bs)^2}{2}+\frac{b^2s^2}{2}.
\]

The shifted Gaussian still integrates to one. Hence

\[
R=e^{b^2s^2/2}=e^{4m\phi s^2},
\]

where \(b^2=8m\phi\) was used. The Gaussian formally includes negative thicknesses, but for \(t_0=1.5\) nm these lie 15 standard deviations below the mean and contribute negligibly.

With \(bs=1.169\), the exponent is \(1.169^2/2=0.683\), so

\[
R=e^{0.683}=1.98 .
\]

Solving the four matching equations without the thick-barrier approximation, and averaging the resulting transmission over the Gaussian, also gives 1.981.

The rough film leaks like a smooth film thinner by \(\delta\), where \(e^{b\delta}=R\):

\[
\delta=\frac{bs^2}{2}=0.0585\ \text{nm}=0.585\ \text{Å}.
\]

## Where the current flows

The completed square also gives the distribution of current over thickness. It is a Gaussian of the same width \(s\), centred at

\[
t_0-bs^2=1.5-0.117=1.383\ \text{nm}.
\]

The share carried by places thinner than the mean is the weight of the shifted Gaussian at \(u<0\). This is \(\Phi(bs)\), with \(\Phi\) the cumulative normal distribution, and equals 88%. Half of the area carries nearly nine tenths of the current.

The result therefore depends on the thin tail. If the distribution is cut at \(\pm c\) standard deviations and renormalized, the substitution \(u+bs\to u\) moves the limits to \(bs-c\) and \(bs+c\), and

\[
R_c=R\,\frac{\Phi(bs+c)-\Phi(bs-c)}{2\Phi(c)-1}.
\]

This gives 1.92 for \(c=3\) and 1.65 for \(c=2\).

The shape of the distribution matters for the same reason. Two equally common terraces at \(t_0\pm s\) give \(\tfrac12(e^{bs}+e^{-bs})=\cosh(bs)=1.76\). A sinusoidal thickness of the same rms has amplitude \(\sqrt2\,s\), and its average is the modified Bessel function \(I_0(\sqrt2\,bs)=1.81\). With \(x=bs\), the three expansions are

\[
e^{x^2/2}=1+\frac{x^2}{2}+\frac{x^4}{8}+\dots,\quad
I_0(\sqrt2x)=1+\frac{x^2}{2}+\frac{x^4}{16}+\dots,\quad
\cosh x=1+\frac{x^2}{2}+\frac{x^4}{24}+\dots
\]

For small \(x\) the rms suffices. Here \(x\) is slightly above one, and the fourth-order terms already separate the answers.

## How the factor scales

The logarithm \(\ln R=4m\phi s^2\) is quadratic in roughness. Doubling \(s\) raises \(R\) to its fourth power:

| Thickness rms (nm) | Low-bias factor |
|---|---|
| 0.05 | 1.19 |
| 0.10 | 1.98 |
| 0.15 | 4.65 |
| 0.20 | 15.4 |

A factor of two requires \(s=\sqrt{2\ln2}/b=0.1007\) nm. The near coincidence with 0.1 nm belongs to this barrier and mass. A 10% error in \(s\) changes \(\ln R\) by about 20%, whereas a 10% error in \(\phi\) or \(m\) changes it by 10%.

The mean thickness sets the current of both films and cancels from their ratio. The result still needs \(t_0\gg s\), and also \(t_0-bs^2\) large enough for the exponential law to hold at the places that carry the current.

## What a voltage does

With a voltage \(V<\phi\) across the oxide, the barrier at depth \(z\) is \(\phi-Vz/t\). The WKB exponent of the current is

\[
S=2\int_0^t\sqrt{2m\left(\phi-\frac{Vz}{t}\right)}\,dz .
\]

Put \(w=\phi-Vz/t\), so that \(dz=-(t/V)\,dw\). The minus sign reverses the limits:

\[
S=\frac{2\sqrt{2m}\,t}{V}\int_{\phi-V}^{\phi}\sqrt w\,dw
=b_Vt,\qquad
b_V=\frac{4\sqrt{2m}}{3V}\left[\phi^{3/2}-(\phi-V)^{3/2}\right].
\]

The exponent remains linear in \(t\) because all patches share the same voltage. The Gaussian average then works as before, and within WKB \(R_V=e^{b_V^2s^2/2}\).

At \(V=1\) V the decay rate is \(b_V=10.69\) nm⁻¹. The exponent is \(1.069^2/2=0.571\), and \(R_V=1.77\). A numerical solution of the wave equation with the tilted barrier, averaged over the same Gaussian, also gives 1.771. In a real MOS stack the patches share the gate voltage, not the oxide voltage, because the silicon capacitance lies in series. With 0.4 nm of equivalent oxide in series, thin places drop less voltage and the factor is 1.72 at unchanged carrier supply. If the supply also follows the charge, which then varies as \(1/(t+0.4\ \text{nm})\), the factor is 1.82.

For small \(V\), the mean barrier is \(\phi-V/2\). To first order in \(V\), the mean of its square root is \(\sqrt\phi\,(1-V/4\phi)\), so

\[
\ln R_V\simeq\left(1-\frac{V}{2\phi}\right)\ln R .
\]

For 1 V this gives \(0.839\times0.683=0.573\), close to the full WKB value.

At \(V>\phi\) the electron leaves the barrier at \(z=\phi t/V\), inside the oxide. The lower limit of the \(w\) integral becomes zero, and

\[
b_V=\frac{4\sqrt{2m}\,\phi^{3/2}}{3V}.
\]

In this Fowler–Nordheim regime \(\ln R_V\) falls as \(1/V^2\) at fixed \(s\) as far as the WKB exponent goes: a higher voltage makes the current less sensitive to thickness. The field-dependent prefactor and interference in the oxide conduction band, both omitted here, shift the small remaining factor noticeably. The regime belongs to thicker films: across 1.5 nm, \(V>\phi\) means more than 20 MV/cm, well beyond breakdown.

## When a patch is not a flat film

So far the wave has been allowed to adjust to each local thickness. To examine this, consider a sinusoidal interface with \(s=0.1\) nm and 1 V across the film. The patch average for this profile is 1.66, lower than the Gaussian 1.77 because a sinusoid has no long thin tail.

The comparison below solves the effective-mass wave equation in two dimensions. The electron has 0.1 eV of energy normal to the film and no lateral momentum. It arrives as a free wave. The silicon masses are 0.92 normal to the film and 0.19 along it, as for the two valleys normal to a (100) surface. The potential is taken to fall linearly across each local thickness, so lateral electric fields are neglected. Using the Laplace potential between equipotential electrodes instead moves the 4.71 nm exit value from 1.70 to 1.68 and the entrance value by less than 0.01.

| Lateral period (nm) | Rough exit | Rough entrance |
|---|---|---|
| 200 | 1.66 | 1.66 |
| 18.85 | 1.66 | 1.66 |
| 4.71 | 1.70 | 1.16 |

The patch picture holds at the two longer periods. At 4.71 nm it remains good for a rough exit, but fails for a rough entrance: the increase is 16% instead of 66%.

A leading-order argument accounts for most of this loss. Let the entrance interface be at \(z=h(x)\), with \(h=a\cos qx\), \(a=\sqrt2\,s\) and silicon at \(z<h\). Positive \(h\) means thin oxide. The barrier is high, so the silicon wave nearly vanishes at the interface. Its small value there is proportional to its slope, by the matching condition \(\psi'/m_{\rm Si}=-\kappa\psi/m\).

For a flat interface the standing wave is \(D\sin kz\). Roughness adds a wave with lateral wavenumber \(q\), whose lateral kinetic energy at period 4.71 nm is

\[
\varepsilon_q=\frac{0.0381\,(2\pi/4.71)^2}{0.19}\ \text{eV}=0.36\ \text{eV}.
\]

This exceeds the available 0.1 eV, so the added wave can't propagate in the entrance silicon. It decays away from the interface as \(e^{pz}\), with

\[
p=\sqrt{\frac{0.92\,(0.357-0.1)}{0.0381}}\ \text{nm}^{-1}=2.5\ \text{nm}^{-1}.
\]

Write the total as \(D\sin kz+F\cos(qx)\,e^{pz}\). Setting it to zero at \(z=h\), to first order in \(h\), gives \(F\cos qx=-Dkh\). The slope at the interface is then

\[
\psi'\simeq Dk+pF\cos qx=Dk(1-ph)\simeq Dk\,e^{-ph}.
\]

The wave is weakened where the oxide is thin, because it can't follow the interface into the recess. The thin place still gains a factor \(e^{b_Vh/2}\) in amplitude from its shorter barrier. The net amplitude varies as \(e^{(b_V/2-p)h}\), and the mean of its square is

\[
I_0\!\left[(b_V-2p)a\right]\simeq I_0(0.81)\simeq1.17 .
\]

The full calculation gives 1.16. The closeness is partly fortuitous, since the estimate omits second-order terms, the finite barrier height at the interface and lateral spreading inside the oxide.

At long periods \(\varepsilon_q<0.1\) eV and the added wave propagates. Then \(p\) is replaced by \(-ik_1\), with \(k_1\) real, and the slope factor \(1+ik_1h\) has unit modulus to first order. The patch result returns at this order. The changeover, \(\varepsilon_q=0.1\) eV, occurs at

\[
\frac{2\pi}{q}=2\pi\sqrt{\frac{0.0381}{0.19\times0.1}}\ \text{nm}\simeq9\ \text{nm}.
\]

On the exit side the electron has gained 1 eV, so its first lateral wave is open even at 4.71 nm. The closed-wave argument therefore doesn't apply there, and the small change for a rough exit is simply a numerical result. Below about 2.7 nm, where \(\varepsilon_q\) exceeds 1.1 eV, the exit wave closes too: a rough exit gives 1.63 at 2.5 nm, 1.38 at 2 nm and 1.20 at 1.5 nm. These values use parabolic silicon masses 1.1 eV above the band edge; scaling the exit masses by \(1+\alpha E\) with \(\alpha=0.5\) eV⁻¹, a crude allowance for nonparabolicity, gives 1.73, 1.70 and 1.35. A rough entrance gives 1.00 at 3.14 nm and 0.87 at 2 nm, so it then leaks less than the smooth film.

This asymmetry is an effect of the bias. The lateral wave at the exit opens only when \(0.1\ \text{eV}+V>\varepsilon_q\), that is above about 0.26 V at this period. At low bias it is closed in both electrodes, and reciprocity makes the transmission the same in the two directions. A rough exit and a rough entrance then both give about 1.14 at zero bias, against the patch value 1.81. The two sides part well before the exit wave opens: a rough exit gives 1.18, 1.23 and 1.37 at 0.05, 0.1 and 0.2 V, while a rough entrance stays near 1.13. The equality also needs silicon on both sides. If one electrode is a metal (free-electron mass, Fermi energy 5 eV), the lateral waves are open in it, and at low bias a rough metal interface gives 1.81 while a rough silicon interface gives about 1.2. The size of the loss also depends on the electron. Lateral momentum across the ridges reduces it: for a rough entrance at 1 V, an added lateral energy of 0.05 eV along \(x\) gives 1.33, and a 300 K average over lateral momentum gives about 1.19. For a rough entrance at 1 V, a normal mass of 0.19 gives 1.38 or 1.53 (lateral mass 0.19 or 0.92), and a normal energy of 0.4 eV, which opens the lateral wave, gives 1.65. The light normal mass shows only the sensitivity to mass: on a (100) surface the valleys that have it lie at a lateral crystal momentum of about 9.8 nm⁻¹, larger than \(\kappa\), and the model sets this momentum to zero.

## Smaller corrections and the choice of reference

Each correction in this section is applied separately to the low-bias Gaussian value of 1.98.

**Carrier supply.** At fixed voltage, the charge on a local capacitor varies as \(1/t\). If the supply of tunnelling electrons follows it, the average acquires a factor \(t_0/t\). Most current flows near 1.383 nm, so the expected factor is about \(1.98\times1.5/1.383=2.15\); the full average gives 2.16. A silicon capacitance in series weakens this: with 0.4 nm of equivalent oxide the charge varies as \(1/(t+0.4\ \text{nm})\) and the factor is 2.12.

**Equal capacitance.** A film's thickness may be inferred from its capacitance. For independent patches this measures \(t_C=1/\langle1/t\rangle\). Expanding \(1/t\) to second order about \(t_0\) gives

\[
\left\langle\frac1t\right\rangle\simeq\frac1{t_0}\left(1+\frac{s^2}{t_0^2}\right),
\qquad t_C\simeq t_0-\frac{s^2}{t_0}=1.493\ \text{nm}.
\]

The smooth film of equal capacitance is thinner and leaks more than the film of thickness \(t_0\). Relative to it, the rough film's factor is 1.83.

**Thermal energy.** Lowering the barrier by the thermal energy at 300 K, 0.026 eV, changes the factor to 1.97. A full average over a Boltzmann supply, in which the faster electrons tunnel more readily, gives 1.96.

**Image force.** Between ideal metal plates, with a rough optical permittivity of 2.1, the image force lowers the barrier by 0.32 eV at mid-film. The factor becomes 1.88. Silicon screens less completely than metal, so this case is meant to show the size of the effect.

**Meaning of the mass.** The value 0.42 is used here as an effective mass for a parabolic band. If it were instead the mass at the oxide band edge, a symmetric two-band relation, with equal conduction and valence masses and a gap of about 9 eV, would multiply \(\kappa^2\) by \(1-\phi/9\ \text{eV}=0.656\). The factor would then be \(e^{0.656\times0.683}=1.57\). A heavier valence band weakens the reduction: a two-band model that keeps the free-electron term, with the same conduction mass and a valence mass of 2.6, multiplies \(\kappa^2\) by 0.86 and gives 1.80. The mass and the dispersion relation must therefore be taken from the same description.

## Beside a real gate oxide

A 1.5 nm oxide with 1 V across it represents the direct-tunnelling regime of thin silicon gate oxides. The barrier and mass are values of the kind used in effective-mass fits, though the fitted mass depends on the dispersion assumed (parabolic masses of 0.30 and 0.50 would give 1.63 and 2.26), and a thickness rms of 0.1 nm is a smooth but reasonable case. The mean field is 6.7 MV/cm, rising to 8.3 MV/cm where the oxide is three standard deviations thinner. Both lie below a rough breakdown field of 10 MV/cm, though not by a wide margin.

The assumption most at risk is slow lateral variation. Correlation lengths of silicon–oxide interfaces are roughly one to a few nanometres. Take an isotropic surface with height correlation \(s^2e^{-r^2/L^2}\). Its mean-square slope is \(4s^2/L^2\), while that of a sinusoid is \(q^2s^2\). Equal slopes require \(q=2/L\), or a period \(\pi L\). For \(L=1.5\) nm this is 4.71 nm, the shortest period in the table. In that model, at 1 V, the factor moves from 1.66 to 1.16 if the roughness is at the injecting interface, and to 1.70 if it is at the exit. A real surface contains many periods, and its two interfaces may be correlated, so neither number is a prediction for a particular device. The electron energy is also low for this field: 6.7 MV/cm in the oxide means about 2.2 MV/cm at the silicon surface, where the lowest subband lies roughly 0.25 eV above the band edge. A free wave of 0.25 eV gives 1.36 instead of 1.16. Electrons bound in such a subband are not treated here, and the changeover period, derived for a free wave, does not carry over to them directly. For \(L=1.5\) nm the single sinusoid overstates the loss, since it omits the long periods. For \(L=3\) nm and a rough entrance at 1 V it understates the loss, since it omits the short ones. At low bias, random one-dimensional profiles carrying the radial spectrum of this surface give about 1.3 for \(L=1.5\) nm and 1.6 for \(L=3\) nm against the patch value 1.98, and come within a few per cent of it for \(L=8.6\) nm.

For this barrier and mass, twofold is thus a sound estimate for a Gaussian thickness spread of 0.1 nm rms at low bias, when the lateral periods of the roughness are several times the changeover period. That period is about 9 nm for freely incident 0.1 eV electrons in silicon and grows as the inverse square root of the normal energy, to about 17 nm at 0.026 eV. Above the changeover the low-bias approach is gradual: a sinusoid at the entrance gives 1.66 at 12 nm and 1.79 at 30 nm, against the patch value 1.81, and one at the exit differs by 0.01 or less. For shorter-range roughness, one must also know the bias, the electrode materials, the energy and valley of the electrons and, unless the electrodes are alike and the bias is near zero, which interface is rough. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
barrier 3.1 eV, oxide mass 0.42 m_e, roughness rms 0.1 nm
mean thickness 1.5 nm, oxide voltage 1.0 V, temperature 300 K
silicon masses: normal 0.92, parallel 0.19 m_e; normal energy 0.1 eV
hbar^2/(2 m_e) = 0.03810 eV nm^2
wave decay rate kappa = 5.846 1/nm
current decay rate b = 11.692 1/nm = 1.1692 1/angstrom
b s = 1.1692; exponent b^2 s^2/2 = 0.6835
LOW-BIAS FACTOR R = 1.981; from matching equations 1.981
flat-film transmission at low bias = 5.535e-09
dominant thickness = 1.383 nm
current share from places thinner than mean = 87.9 %
equivalent thinning = 0.0585 nm = 0.585 angstrom
rms roughness giving exactly two = 0.1007 nm
low-bias factor for rms 0.05 nm = 1.186
low-bias factor for rms 0.15 nm = 4.654
low-bias factor for rms 0.2 nm = 15.392
decay rate at 1.0 V: b_V = 10.691 1/nm
FACTOR AT 1.0 V = 1.771; from lattice wave equation 1.771
low-bias factor, tail cut at 2 rms = 1.652, at 3 rms = 1.919
low-bias factor, sinusoid = 1.810
low-bias factor, two equal terraces = 1.765
equal-capacitance thickness = 1.4933 nm; ratio to that film = 1.831
low-bias factor with supply proportional to 1/t = 2.160
thermal energy = 0.0259 eV; factor, barrier lowered by it = 1.969
image lowering at mid-film = 0.317 eV (metal plates, permittivity 2.1)
low-bias factor with image force = 1.877
low-bias factor, two-band with gap 9.0 eV, band-edge mass 0.42 = 1.565
correlation length 1.5 nm; matching sinusoid period 4.71 nm
sinusoid on exit side, 1.0 V: local factor = 1.659
  full wave, period 200 nm = 1.659
  full wave, period 18.85 nm = 1.661
  full wave, period 4.71 nm = 1.701
sinusoid on entrance side, 1.0 V: local factor = 1.659
  full wave, period 200 nm = 1.659
  full wave, period 18.85 nm = 1.657
  full wave, period 4.71 nm = 1.164
oxide field at mean thickness = 6.67 MV/cm
oxide field three rms thinner = 8.33 MV/cm
```
